# Suppressor Coverage, Inductive Impedance and Negative Differential Resistance in Plating: a program that tests the result

```python
"""Inductive impedance and negative differential resistance (NDR) from suppressor.

Result under test: for current j(eta,theta) and coverage law dtheta/dt=g(eta,theta),
  Y = j_eta + B/(i w + k),  k=-g_theta,  B=j_theta*g_eta,  kappa=k+B/j_eta.
The reactance is inductive iff B>0; dc conductance = j_eta*kappa/k.
Inductive behaviour and NDR therefore coexist iff k<0<kappa.
eta: cathodic drive (V); theta: suppressor coverage; j: cathodic current (A/cm2);
w: angular frequency (1/s); a,b: potential factors of plating and desorption (1/V);
gamma: cooperation of suppressor; s: fraction of activity lost on covered surface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Rough round parameters in the regime of gold plating from a sulfite-type bath
T = 323.0
VT = const.k * T / const.e
FARADAY = const.e * const.N_A
a = 0.5 / VT
eps = 0.05
s = 1.0 - eps
J = 2.0e-3
eta_h = 0.25
ka = 0.5
C_dl = 30e-6
cases = {"A": (1.0 / VT, 2.0), "B": (1.0 / VT, 6.0),
         "C": (-1.0 / VT, 2.0), "D": (0.2 / VT, 6.0)}


def current(eta, theta):
    return J * (1 - s * theta) * np.exp(a * (eta - eta_h))


def coverage_rate(eta, theta, b, gamma):
    return ka * (1 - theta - theta * np.exp(b * (eta - eta_h) - gamma * (theta - 0.5)))


def steady_eta(theta, b, gamma):
    return eta_h + (np.log((1 - theta) / theta) + gamma * (theta - 0.5)) / b


def derived(theta, b, gamma):
    """Closed-form small-signal quantities at a steady state."""
    eta = steady_eta(theta, b, gamma)
    j = current(eta, theta)
    delta_j = J * s * np.exp(a * (eta - eta_h))
    r = ka * (1 - theta)
    k = r * (1 / (theta * (1 - theta)) - gamma)
    B = b * r * delta_j
    g_t = a * j
    kappa = k + B / g_t
    return dict(eta=eta, j=j, dj=delta_j, r=r, k=k, B=B, gt=g_t,
                kappa=kappa, G=g_t * kappa / k, Rt=1 / g_t, Rp=k / (g_t * kappa))


def z_formula(w, q):
    return q["Rt"] + (q["Rp"] - q["Rt"]) / (1 + 1j * w / q["kappa"])


def jacobian(fun, x, h=1e-6):
    x = np.array(x, float)
    cols = []
    for n in range(len(x)):
        d = np.zeros(len(x))
        d[n] = h
        cols.append((np.array(fun(x + d)) - np.array(fun(x - d))) / (2 * h))
    return np.array(cols).T


def dc_slope(theta0, b, gamma, h=1e-5):
    """Slope of the numerically solved steady current-potential curve."""
    eta0 = steady_eta(theta0, b, gamma)
    out = []
    for eta in (eta0 - h, eta0 + h):
        th = brentq(lambda x: coverage_rate(eta, x, b, gamma),
                    theta0 - 0.03, theta0 + 0.03, xtol=1e-14)
        out.append(current(eta, th))
    return (out[1] - out[0]) / (2 * h)


def cell_matrix(b, gamma, Rs=np.inf, C=C_dl, theta=0.5):
    """Numerical Jacobian of the interface fed through a series resistance."""
    eta0 = steady_eta(theta, b, gamma)
    j0 = current(eta0, theta)

    def rhs(x):
        feed = j0 + (eta0 - x[0]) / Rs
        return [(feed - current(x[0], x[1])) / C, coverage_rate(x[0], x[1], b, gamma)]
    return jacobian(rhs, [eta0, theta])


def z_matrix(w, b, gamma, C=C_dl):
    M = cell_matrix(b, gamma, C=C)
    return np.linalg.solve(1j * w * np.eye(2) - M, np.array([1 / C, 0]))[0]


def z_time(w, b, gamma, control):
    """Impedance from nonlinear time integration under a small sinusoidal drive."""
    j0 = current(eta_h, 0.5)
    period = 2 * np.pi / w
    n = int(np.ceil(55 / period)) + 1

    def signals(t, th):
        if control == "current":
            j = j0 * (1 + 1e-3 * np.sin(w * t))
            return eta_h + np.log(j / (J * (1 - s * th))) / a, j
        eta = eta_h + 1e-4 * np.sin(w * t)
        return eta, current(eta, th)

    def rhs(t, y):
        return [coverage_rate(signals(t, y[0])[0], y[0], b, gamma)]
    t = (n - 1) * period + np.arange(200) * period / 200
    sol = solve_ivp(rhs, (0, n * period), [0.5], t_eval=t, method="DOP853",
                    rtol=1e-9, atol=1e-12, max_step=period / 20)
    eta, j = signals(t, sol.y[0])
    wave = np.exp(-1j * w * t)
    return np.sum(eta * wave) / np.sum(j * wave)


def max_growth(M):
    return np.linalg.eigvals(M).real.max()


Q = {name: derived(0.5, *p) for name, p in cases.items()}

# Closed-form derivatives and dc slope, also away from half coverage
for theta, b, gamma in [(0.3, 1 / VT, 6.0), (0.7, 1 / VT, 2.0), (0.6, -1 / VT, 1.0)] + \
        [(0.5, *p) for p in cases.values()]:
    q = derived(theta, b, gamma)
    h = 1e-6
    e0 = q["eta"]
    assert abs(coverage_rate(e0, theta, b, gamma)) < 1e-12
    g_th = (coverage_rate(e0, theta + h, b, gamma)
            - coverage_rate(e0, theta - h, b, gamma)) / (2 * h)
    g_et = (coverage_rate(e0 + h, theta, b, gamma)
            - coverage_rate(e0 - h, theta, b, gamma)) / (2 * h)
    j_th = (current(e0, theta + h) - current(e0, theta - h)) / (2 * h)
    assert np.isclose(-g_th, q["k"], rtol=1e-6)
    assert np.isclose(j_th * g_et, q["B"], rtol=1e-6)
    assert np.isclose(dc_slope(theta, b, gamma), q["G"], rtol=1e-3)

# Full nonlinear response against the loop formula
worst_time = 0.0
for name, control in (("A", "potential"), ("B", "current"), ("C", "potential")):
    for w in (0.2, 0.6, 2.0):
        z = z_time(w, *cases[name], control)
        ref = z_formula(w, Q[name])
        worst_time = max(worst_time, abs(z / ref - 1))
        assert (z.imag > 0) == (name != "C")
assert worst_time < 1e-3

# Sign classification
assert Q["A"]["k"] > 0 and Q["A"]["G"] > Q["A"]["gt"]
assert Q["B"]["k"] < 0 < Q["B"]["kappa"] and dc_slope(0.5, *cases["B"]) < 0
assert Q["C"]["k"] > 0 > Q["C"]["kappa"] and dc_slope(0.5, *cases["C"]) < 0
assert Q["D"]["k"] < 0 and Q["D"]["kappa"] < 0 and dc_slope(0.5, *cases["D"]) > 0

# Conjugate admittances, loop apex and limit of negative real part
def y_far(w, name):
    return 1 / z_matrix(w, *cases[name]) - 1j * w * C_dl


for w in (0.1, 0.5, 3.0):
    assert np.isclose(y_far(w, "B"), np.conj(y_far(w, "C")), rtol=1e-5)
ws = np.geomspace(0.02, 20, 1201)
for name in "AB":
    reac = np.array([(1 / y_far(w, name)).imag for w in ws])
    assert abs(ws[reac.argmax()] / abs(Q[name]["kappa"]) - 1) < 0.01
    assert np.isclose(reac.max(), abs(Q[name]["Rt"] - Q[name]["Rp"]) / 2, rtol=1e-3)
w_neg = np.sqrt(-Q["B"]["k"] * Q["B"]["kappa"])
w_neg_num = brentq(lambda w: (1 / y_far(w, "B")).real, 0.05, 5)
assert np.isclose(w_neg, w_neg_num, rtol=1e-4)

# Double layer: crossing frequency and largest capacitance that leaves a loop
qA = Q["A"]
w_cross = np.sqrt(qA["B"] / C_dl - qA["k"] ** 2)
w_cross_num = brentq(lambda w: z_matrix(w, *cases["A"]).imag, 1, 500)
assert np.isclose(w_cross, w_cross_num, rtol=1e-4)
C_max = qA["B"] / qA["k"] ** 2
for factor, visible in ((0.9, True), (1.1, False)):
    zs = [z_matrix(w, *cases["A"], C=factor * C_max).imag for w in np.geomspace(1e-3, 100, 300)]
    assert (max(zs) > 0) == visible

# Series resistance: opposite stability rules for the two kinds of NDR
Rs_crit = {}
for name in "BC":
    Rs_crit[name] = brentq(lambda R: max_growth(cell_matrix(*cases[name], Rs=R)), 5, 2000)
    assert np.isclose(Rs_crit[name], abs(Q[name]["Rp"]), rtol=1e-4)
assert max_growth(cell_matrix(*cases["B"], Rs=5)) > 0 > max_growth(cell_matrix(*cases["B"]))
assert max_growth(cell_matrix(*cases["C"], Rs=5)) < 0 < max_growth(cell_matrix(*cases["C"]))
assert all(max_growth(cell_matrix(*cases["D"], Rs=R)) > 0 for R in np.geomspace(0.1, 1e6, 60))

# Cooperation threshold and fold positions by counting steady states
grid = np.linspace(1e-5, 1 - 1e-5, 20000)


def count_states(eta, b, gamma):
    return int(np.sum(np.diff(np.sign(coverage_rate(eta, grid, b, gamma))) != 0))


assert count_states(eta_h, 1 / VT, 3.9) == 1 and count_states(eta_h, 1 / VT, 4.1) == 3
bB, gB = cases["B"]
fold_theta = 0.5 * (1 + np.array([-1, 1]) * np.sqrt(1 - 4 / gB))
fold_eta = steady_eta(fold_theta, bB, gB)
half_window = abs(fold_eta[1] - fold_eta[0]) / 2
for sign in (-1, 1):
    assert count_states(eta_h + sign * 0.99 * half_window, bB, gB) == 3
    assert count_states(eta_h + sign * 1.01 * half_window, bB, gB) == 1

# Potential-dependence thresholds for both kinds of NDR
ratio_S = (gB - 4) * (1 - s / 2) / s
ratio_S_num = brentq(lambda x: dc_slope(0.5, x * a, gB), 0.5, 2.0)
assert np.isclose(ratio_S, ratio_S_num, rtol=1e-3)
ratio_N = (1 + np.sqrt(eps)) / (1 - np.sqrt(eps))
theta_N = 1 / (1 + np.sqrt(eps))
th = np.linspace(0.01, 0.99, 20001)
low, high = 1.0, 3.0
for _ in range(30):
    mid = (low + high) / 2
    drop = np.diff(current(steady_eta(th, -mid * a, 0.0), th))
    if drop.min() < 0:
        high, theta_first = mid, th[drop.argmin()]
    else:
        low = mid
assert np.isclose(high, ratio_N, rtol=1e-4) and abs(theta_first - theta_N) < 0.01

# Two patches: shared interfacial potential, then one resistor for each patch
j_op = Q["B"]["j"]


def shared(x):
    return [(j_op - np.mean(current(x[0], x[1:]))) / C_dl,
            *coverage_rate(x[0], x[1:], bB, gB)]


def separate(x, Rs):
    e, t = x[:2], x[2:]
    source = np.mean(e) + Rs * j_op
    return [*(((source - e) / Rs - current(e, t)) / C_dl), *coverage_rate(e, t, bB, gB)]


patch_growth = max_growth(jacobian(shared, [eta_h, 0.5, 0.5]))
assert np.isclose(patch_growth, -Q["B"]["k"], rtol=1e-4)
for factor, stable in ((0.8, False), (1.2, True)):
    M = jacobian(lambda x: separate(x, factor * abs(Q["B"]["Rp"])), [eta_h, eta_h, 0.5, 0.5])
    assert (max_growth(M) < 0) == stable

# Neglected effect: diffusion of gold ions through a stagnant layer
c_au, D_au, layer = 8e-5, 5e-6, 3e-3
j_lim = FARADAY * D_au * c_au / layer
m = qA["j"] / j_lim
tau_D = layer ** 2 / D_au


def diffusion_factor(w):
    u = np.sqrt(1j * w * tau_D)
    return np.tanh(u) / u


def diffusion_numeric(w, n=400):
    h = 1 / n
    A = np.zeros((n, n), complex)
    for i in range(n):
        A[i, i] = 2 / h ** 2 + 1j * w * tau_D
        if i > 0:
            A[i, i - 1] = -1 / h ** 2
        if i < n - 1:
            A[i, i + 1] = -1 / h ** 2
    A[0, 1] = -2 / h ** 2
    source = np.zeros(n, complex)
    source[0] = 2 / h
    return np.linalg.solve(A, source)[0]


for w in (0.3, 5.0):
    assert np.isclose(diffusion_factor(w), diffusion_numeric(w), rtol=1e-3)


def z_transport(w, q):
    return z_formula(w, q) * (1 + m) * (1 + m * diffusion_factor(w))


change = max(abs(z_transport(w, qA) / z_formula(w, qA) - 1) for w in np.geomspace(1e-3, 100, 200))
w_cross_tr = brentq(lambda w: (1 / (1j * w * C_dl + 1 / z_transport(w, qA))).imag, 2, 200)
Rp_B_tr = z_transport(1e-7, Q["B"]).real


def limited_current(eta):
    t = brentq(lambda x: coverage_rate(eta, x, bB, gB), 0.47, 0.53, xtol=1e-14)
    K = current(eta, t)
    return brentq(lambda j: j - K * (1 - j / j_lim), 0, j_lim, xtol=1e-17, rtol=1e-13)


slope_tr = (limited_current(eta_h + 1e-5) - limited_current(eta_h - 1e-5)) / 2e-5
assert np.isclose(1 / slope_tr, Rp_B_tr, rtol=1e-3) and Rp_B_tr < 0

# Neglected effect: finite supply of suppressor slows coverage relaxation
Gamma_max, D_sup, c_sup = 1e-11, 1e-6, 1e-7
supply = D_sup * c_sup / (layer * Gamma_max)
slowing = qA["r"] / supply


def supplied_rate(theta):
    des = ka * (1 - theta) - coverage_rate(eta_h, theta, *cases["A"])
    x = brentq(lambda y: ka * y * (1 - theta) - des - supply * (1 - y), 0, 2, xtol=1e-14)
    return supply * (1 - x)


k_supply = -(supplied_rate(0.5 + 1e-5) - supplied_rate(0.5 - 1e-5)) / 2e-5
assert np.isclose(k_supply, qA["k"] / (1 + slowing), rtol=1e-4)

# Neglected effects: growth, back reaction, double-layer charge, cell resistance
a_au = 4.08e-8
growth = qA["j"] / const.e * a_au ** 3 / 4
layers = growth / (a_au / np.sqrt(3))
bury_prob = 0.1 * (qA["r"] / 0.5) / layers
back = np.exp(-eta_h / VT)
q_cov = 10e-6
R_cell = 1.0 / 0.05

print(f"Temperature {T:.0f} K; thermal voltage {VT*1e3:.2f} mV")
print(f"Plating factor a {a:.2f} 1/V; covered-surface activity eps {eps:.2f}")
print(f"Bare current at eta_h, J {J*1e3:.2f} mA/cm2; eta_h {eta_h:.2f} V")
print(f"Adsorption rate ka {ka:.2f} 1/s; double layer {C_dl*1e6:.0f} uF/cm2")
print(f"All cases: coverage 0.50; current {qA['j']*1e3:.3f} mA/cm2")
print(f"All cases: exchange rate r {qA['r']:.3f} 1/s; delta_j {qA['dj']*1e3:.3f} mA/cm2")
print(f"All cases: frozen-coverage resistance Rt {qA['Rt']:.2f} ohm cm2")
for name, (b, gamma) in cases.items():
    q = Q[name]
    print(f"{name}: b {b:.2f} 1/V; b/a {b/a:.2f}; gamma {gamma:.1f}; k {q['k']:.3f} 1/s")
    print(f"{name}: kappa {q['kappa']:.3f} 1/s; B {q['B']*1e3:.3f} mS/(cm2 s)")
    print(f"{name}: dc conductance {q['G']*1e3:.2f} mS/cm2; Rp {q['Rp']:.2f} ohm cm2")
    print(f"{name}: branch L {1/q['B']:.2f} H cm2; branch R_L {q['k']/q['B']:.2f} ohm cm2")
for name in "ABC":
    z = z_formula(0.6, Q[name])
    print(f"{name}: Z at 0.6 rad/s = {z.real:.2f} {z.imag:+.2f}i ohm cm2")
print(f"Largest relative error, time integration against loop: {worst_time:.1e}")
print(f"A: loop height {abs(qA['Rt']-qA['Rp'])/2:.2f} ohm cm2")
print(f"B: loop height {abs(Q['B']['Rt']-Q['B']['Rp'])/2:.2f} ohm cm2")
print(f"B: Re Z negative below {w_neg:.3f} rad/s")
print(f"A: inductive below {w_cross:.2f} rad/s; largest C for loop {C_max*1e3:.1f} mF/cm2")
print(f"Critical series resistance: B {Rs_crit['B']:.2f}, C {Rs_crit['C']:.2f} ohm cm2")
print(f"B: fold coverages {fold_theta[0]:.3f} and {fold_theta[1]:.3f}")
print(f"B: width of bistable window {2*half_window*1e3:.2f} mV")
print(f"Inductive NDR at half coverage, gamma 6: b/a above {ratio_S:.3f}")
print(f"Capacitive NDR, gamma 0: |b|/a above {ratio_N:.3f}, first at coverage {theta_N:.3f}")
print(f"B: two-patch growth rate at fixed total current {patch_growth:.3f} 1/s")
print(f"Inputs: gold ions {c_au*1e3:.2f} mol/L; D {D_au:.0e} cm2/s; layer {layer*1e4:.0f} um")
print(f"Gold-ion limiting current {j_lim*1e3:.2f} mA/cm2; j/j_lim {m:.3f}")
print(f"Diffusion time {tau_D:.2f} s; largest change of Z in A {change*100:.1f} %")
print(f"With diffusion: A inductive below {w_cross_tr:.2f} rad/s; B Rp {Rp_B_tr:.2f} ohm cm2")
print(f"Inputs: suppressor {c_sup*1e9:.0f} umol/L; D {D_sup:.0e} cm2/s; full layer {Gamma_max:.0e} mol/cm2")
print(f"Suppressor supply, rough quasi-steady estimate: slowing ratio {slowing:.3f}; effective k in A {k_supply:.3f} 1/s")
print(f"Gold lattice constant {a_au*1e7:.3f} nm; growth {growth*1e7:.2f} nm/s; {layers:.2f} layers/s")
print(f"Burial chance per layer, at the mean growth rate, giving 10 % of desorption {bury_prob*100:.2f} %")
print(f"Back reaction relative to forward {back:.1e}")
print(f"Coverage-dependent charge (input) {q_cov*1e6:.0f} uC/cm2")
print(f"Its current relative to delta_j: {qA['k']*q_cov/qA['dj']*100:.2f} % at k, "
      f"{w_cross*q_cov/qA['dj']*100:.1f} % at crossing")
print(f"Cell resistance, 1 cm at 0.05 S/cm: {R_cell:.0f} ohm cm2")
print(f"B: interaction energy gamma kT {gB*VT:.3f} eV; gamma reaches 4 at {T*gB/4:.0f} K")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature 323 K; thermal voltage 27.83 mV
Plating factor a 17.96 1/V; covered-surface activity eps 0.05
Bare current at eta_h, J 2.00 mA/cm2; eta_h 0.25 V
Adsorption rate ka 0.50 1/s; double layer 30 uF/cm2
All cases: coverage 0.50; current 1.050 mA/cm2
All cases: exchange rate r 0.250 1/s; delta_j 1.900 mA/cm2
All cases: frozen-coverage resistance Rt 53.02 ohm cm2
A: b 35.93 1/V; b/a 2.00; gamma 2.0; k 0.500 1/s
A: kappa 1.405 1/s; B 17.065 mS/(cm2 s)
A: dc conductance 52.99 mS/cm2; Rp 18.87 ohm cm2
A: branch L 58.60 H cm2; branch R_L 29.30 ohm cm2
B: b 35.93 1/V; b/a 2.00; gamma 6.0; k -0.500 1/s
B: kappa 0.405 1/s; B 17.065 mS/(cm2 s)
B: dc conductance -15.27 mS/cm2; Rp -65.49 ohm cm2
B: branch L 58.60 H cm2; branch R_L -29.30 ohm cm2
C: b -35.93 1/V; b/a -2.00; gamma 2.0; k 0.500 1/s
C: kappa -0.405 1/s; B -17.065 mS/(cm2 s)
C: dc conductance -15.27 mS/cm2; Rp -65.49 ohm cm2
C: branch L -58.60 H cm2; branch R_L -29.30 ohm cm2
D: b 7.19 1/V; b/a 0.40; gamma 6.0; k -0.500 1/s
D: kappa -0.319 1/s; B 3.413 mS/(cm2 s)
D: dc conductance 12.04 mS/cm2; Rp 83.09 ohm cm2
D: branch L 292.99 H cm2; branch R_L -146.49 ohm cm2
A: Z at 0.6 rad/s = 24.14 +12.33i ohm cm2
B: Z at 0.6 rad/s = 15.95 +54.94i ohm cm2
C: Z at 0.6 rad/s = 15.95 -54.94i ohm cm2
Largest relative error, time integration against loop: 1.1e-05
A: loop height 17.07 ohm cm2
B: loop height 59.25 ohm cm2
B: Re Z negative below 0.450 rad/s
A: inductive below 23.85 rad/s; largest C for loop 68.3 mF/cm2
Critical series resistance: B 65.49, C 65.49 ohm cm2
B: fold coverages 0.211 and 0.789
B: width of bistable window 23.11 mV
Inductive NDR at half coverage, gamma 6: b/a above 1.105
Capacitive NDR, gamma 0: |b|/a above 1.576, first at coverage 0.817
B: two-patch growth rate at fixed total current 0.500 1/s
Inputs: gold ions 0.08 mol/L; D 5e-06 cm2/s; layer 30 um
Gold-ion limiting current 12.86 mA/cm2; j/j_lim 0.082
Diffusion time 1.80 s; largest change of Z in A 17.0 %
With diffusion: A inductive below 20.25 rad/s; B Rp -76.62 ohm cm2
Inputs: suppressor 100 umol/L; D 1e-06 cm2/s; full layer 1e-11 mol/cm2
Suppressor supply, rough quasi-steady estimate: slowing ratio 0.075; effective k in A 0.465 1/s
Gold lattice constant 0.408 nm; growth 1.11 nm/s; 4.72 layers/s
Burial chance per layer, at the mean growth rate, giving 10 % of desorption 1.06 %
Back reaction relative to forward 1.3e-04
Coverage-dependent charge (input) 10 uC/cm2
Its current relative to delta_j: 0.26 % at k, 12.6 % at crossing
Cell resistance, 1 cm at 0.05 S/cm: 20 ohm cm2
B: interaction energy gamma kT 0.167 eV; gamma reaches 4 at 484 K
ALL CHECKS PASSED
```
